**Layer-sum formula and cutoff error for Lennard-Jones surface energies**

**1. Premises and conventions**

- The crystal is a stack of identical, parallel, flat atomic planes with spacing d. The area per atom in a plane is A, so the areal density is n_s = 1/A and the volume density is ρ = n_s/d = 1/(Ad).
- Atoms in different planes interact through a pair potential of Lennard-Jones form,
 φ(r) = 4ε[(σ/r)¹² − (σ/r)⁶] = C12/r¹² − C6/r⁶,
 with C6 = 4εσ⁶ > 0 and C12 = 4εσ¹² > 0.
- The energy inside one plane may have any form. It depends on the geometry of that plane alone.
- The crystal is cut between two neighbouring planes and the halves are moved infinitely far apart. No atom relaxes.
- γ is half the cleavage work per unit area of the cut, since the cut creates two surfaces. Energies are static, without vibrations.
- Φ_m is the energy of one atom with all atoms of the mth plane from its own, averaged over the atoms of its plane. Each pair carries its full φ.
- Φ_m is the same for every pair of planes m apart.

The last premise holds for AB-stacked graphite. Planes an even number apart lie directly above each other. Planes an odd number apart are shifted sideways by +τ or −τ. A honeycomb plane maps onto itself under in-plane inversion about a hexagon centre. This inversion turns the shift +τ into −τ and keeps all distances, so both shifts give the same energy.

**2. Layer sum from counting plane pairs**

Without relaxation, all distances within each half stay fixed. The energies inside the planes also stay fixed. The cleavage work is therefore minus the sum of φ over all pairs that the cut separates.

Number the planes above the cut p = 1, 2, 3, … and those below it q = 0, 1, 2, …, counting away from the cut. Planes p and q are m = p + q spacings apart. For given m ≥ 1, p can be 1, 2, …, m, with q = m − p. So exactly m plane pairs with separation md cross the cut.

One such plane pair has energy Φ_m per atom of one plane, or Φ_m/A per unit area. Hence

2γ = −(1/A) Σ_{m≥1} m Φ_m,

**γ = −½ (1/A) Σ_{m≥1} m Φ_m.** (1)

**3. The same result from a slab**

Let u be the energy per unit area inside one plane. A slab of N planes contains N − m plane pairs with separation md, so its energy per unit area is

E_N = N u + (1/A) Σ_{m=1}^{N−1} (N − m) Φ_m.

In the bulk, each plane has two neighbours at distance md and owns half of each pair energy. The bulk energy per plane and unit area is

e_b = u + (1/A) Σ_{m≥1} Φ_m.

The excess of the slab over N bulk planes is

E_N − N e_b = −(1/A) [ Σ_{m=1}^{N−1} m Φ_m + N Σ_{m≥N} Φ_m ].

Section 4 shows that Φ_m falls as m⁻⁴. The second term in the bracket then falls as N·N⁻³ = N⁻² and vanishes for N → ∞. The slab has two surfaces, so the limit equals 2γ, and (1) follows again.

**4. Energy of an atom with a distant plane**

Let the plane lie at distance z = md, and let s be the in-plane distance from the foot of the perpendicular. Replace the atoms of the plane by the uniform density n_s. The attractive part becomes

−n_s C6 ∫₀^∞ 2πs ds/(s² + z²)³.

With t = s² + z² and s ds = dt/2, the integral is π ∫_{z²}^∞ t⁻³ dt = π/(2z⁴). The repulsive part is treated in the same way: π ∫_{z²}^∞ t⁻⁶ dt = π/(5z¹⁰). So the smeared plane gives

Φ_m = −π n_s C6/(2(md)⁴) + π n_s C12/(5(md)¹⁰). (2)

Smearing gives the correct leading term at large z. To see this, assign to each atom a patch of area A and bounded diameter ℓ. Replacing the patch by its atom changes the integrand 1/(s² + z²)³ by at most ℓ times its largest slope nearby. Summed over the plane, slopes of order z⁻⁷ act over an area of order z². The error is of order ℓz⁻⁵, against a main term of order z⁻⁴, so their ratio vanishes as ℓ/z. The repulsive part falls as z⁻¹⁰. Therefore

Φ_m → −π n_s C6/(2(md)⁴) for m → ∞. (3)

The terms m Φ_m fall as m⁻³, and the sum (1) converges absolutely.

**5. Closed form for smeared planes**

If (2) is used for every m, the sums in (1) are Σ m·m⁻⁴ = ζ(3) and Σ m·m⁻¹⁰ = ζ(9), where ζ is the Riemann zeta function. Then

γ = π n_s² [ C6 ζ(3)/(4d⁴) − C12 ζ(9)/(10d¹⁰) ]. (4)

**6. Sign of the cutoff error**

Now keep the pairs with r ≤ r_c and drop all others, without shifting the potential. Call the resulting surface energy γ_cut and define Δγ = γ − γ_cut.

Let r_c ≥ σ. Every dropped pair has r > σ and hence φ(r) < 0. Each one that crosses the cut would have added the positive amount −φ to the cleavage work. So Δγ > 0: the cutoff underestimates γ.

**7. Size of the cutoff error**

Take a reference atom at the origin and let z point along the normal. An atom j in plane m_j has height z_j = m_j d. By (1), the dropped attraction contributes

Δγ = ½ (C6/A) Σ_j m_j/r_j⁶ = ½ (C6/(Ad)) Σ_j z_j/r_j⁶ = ½ ρC6 Σ_j z_j/r_j⁶,

where j runs over atoms with z_j > 0 and r_j > r_c, and the sum is averaged over the reference atoms of a plane. The factor m that counts plane pairs has become the height z.

For large r_c the sum becomes ρ times an integral over the half space outside the sphere. In spherical coordinates z = r cos θ, and

∫ (z/r⁶) d³r = ∫_{r_c}^∞ r² dr ∫₀^{π/2} 2π sin θ dθ · (r cos θ)/r⁶.

The angular part is 2π ∫₀^{π/2} sin θ cos θ dθ = π. The radial part is ∫_{r_c}^∞ r⁻³ dr = 1/(2r_c²). The product is π/(2r_c²), so

**Δγ = πρ²C6/(4r_c²) = πρ²εσ⁶/r_c².** (5)

The second form uses C6 = 4εσ⁶.

The step from sum to integral is justified by cells. Give each atom a cell of volume 1/ρ and bounded diameter ℓ. Set g = z/r⁶ for z > 0 and g = 0 otherwise.

- The slope of g is at most 7/r⁶. Cells outside the sphere therefore contribute an error of order ρℓ ∫_{r_c}^∞ r² dr/r⁶, which is of order ρℓ/r_c³.
- Cells cut by the sphere number of order ρℓr_c². In each of them g is of order r_c⁻⁵. Their error is again of order ρℓ/r_c³.

The main term is of order ρ/r_c². The relative error is of order ℓ/r_c, and (5) is the leading term for r_c → ∞.

The dropped repulsion is found with r⁻¹² in place of r⁻⁶. The radial integral becomes ∫_{r_c}^∞ r⁻⁹ dr = 1/(8r_c⁸), and the contribution to Δγ is −πρ²C12/(16r_c⁸). Its magnitude relative to (5) is C12/(4C6r_c⁶) = (σ/r_c)⁶/4, which vanishes for r_c → ∞.

**8. The cutoff error plane by plane**

The planes can be kept discrete while each one is smeared sideways. This gives a second route to (5).

Let M be the largest integer with Md ≤ r_c. The sphere cuts a disc out of each plane m ≤ M. The dropped part of such a plane starts at s² + z² = r_c², so the integral of Section 4 starts at t = r_c² and gives π/(2r_c⁴), independent of m. A plane with m > M is dropped completely and gives π/(2(md)⁴). Inserting both into (1) and using Σ_{m=1}^{M} m = M(M+1)/2,

Δγ = (π n_s² C6/4) [ M(M+1)/(2r_c⁴) + (1/d⁴) Σ_{m>M} m⁻³ ]. (6)

For large r_c, M approaches r_c/d in ratio. The first term in the bracket tends to 1/(2d²r_c²). The sum in the second lies between 1/(2(M+1)²) and 1/(2M²), by comparison with the integral of x⁻³, so the second term also tends to 1/(2d²r_c²). The bracket tends to 1/(d²r_c²). With n_s/d = ρ, (5) is recovered.

The two halves have different origins. One comes from the rims of planes that the sphere reaches, the other from planes beyond its reach. If instead all planes up to m = M are kept whole, the first half is absent. With L = Md the leading error is then πρ²C6/(8L²), half of (5) at r_c = L.

**9. Illustration: basal-plane cleavage of graphite**

*Geometry.* The compiled lattice constants are a = 2.461 Å (Wikipedia, 300 K) and c = 6.7076 Å for AB stacking (Lebedeva 2016, 297 K). They fix the geometry of the static model. The in-plane cell has area √3a²/2 and holds two atoms, and c spans two planes. Hence

- A = √3a²/4 = 2.623 Å²,
- d = c/2 = 3.3538 Å,
- ρ = 1/(Ad) = 0.1137 Å⁻³.

*Potential.* The carbon–carbon parameters are assumed: ε = 2.5 meV and σ = 3.4 Å. They give C6 = 4εσ⁶ = 15.4 eV Å⁶. The energies below are therefore those of the model.

*Full surface energy.* Formula (4) gives γ = 10.7 meV/Å², or 0.171 J/m².

*Cutoff error.* For r_c = 12 Å, formula (5) gives

Δγ = πρ²C6/(4r_c²) = 1.09 meV/Å²,

which is 10.2 % of γ. The plane-by-plane formula (6), with M = 3.00, gives 1.07 meV/Å².

*Check by summing over atoms.* Let δ be the vector between the two sublattices of a honeycomb plane, with 3δ a lattice vector. Write the squared in-plane distances as a²q and a²q′, where

q = n₁² + n₁n₂ + n₂², q′ = (n₁+⅓)² + (n₁+⅓)(n₂+⅓) + (n₂+⅓)²,

and n₁, n₂ are integers. The first set belongs to displacement 0, the second to displacement δ, each modulo lattice vectors. By inversion, −δ gives the same distances as δ.

- For even m, the four sublattice pairs have displacements 0, 0, δ, −δ. Per atom, the q sites have weight 1 and the q′ sites weight 1.
- For odd m, the shift by δ turns these into δ, δ, 2δ, 0, and 2δ is equivalent to −δ. Per atom, the q sites have weight 1/2 and the q′ sites weight 3/2.

The pair distances are r = (a²q + m²d²)^{1/2} and r = (a²q′ + m²d²)^{1/2}. Summing the full φ over all sites with r ≤ r_c, and inserting the result into (1), gives

γ_cut = 9.71 meV/Å².

Adding the correction (5) gives γ_cut + Δγ = 10.8 meV/Å². This differs from γ in (4) by 0.97 %.

*Cutoff for a chosen accuracy.* Setting Δγ = pγ in (5) and solving for the radius gives

r_c = [πρ²C6/(4pγ)]^{1/2}.

For p = 1 %, the model needs r_c = 38.3 Å if no correction is added.